# Why a weakly coupled vibration raises or lowers conductance at threshold: verification in Python

```python
"""
Result under test: a level between two equal wide-band leads, coupled
weakly to a cold vibration, has at e*V = hbar*omega the conductance step
    step/G0 = p*(1 - T_L - T_R),  p = 4*(lam/Gamma)**2 * T_L*T_R.
T_L, T_R: bare transmissions at the two Fermi levels +-hbar*omega/2.
Gamma: full level width; lam: coupling in lam*(b+b^dagger)*d^dagger d;
eps: level energy from mid-bias; om: hbar*omega; G0 = 2e^2/h.
Energies are in eV. Currents are per lam^2, as integrals over energy, so
that their derivative with respect to e*V is a conductance in units of G0.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import expit

# ---- quadrature graded towards both ends of every panel ----
gx, gw = np.polynomial.legendre.leggauss(10)
left_edges = np.concatenate([[0.0], 2.0 ** -np.arange(30, 0, -1.0)])
edges = np.concatenate([left_edges, 1 - left_edges[-2::-1]])
widths = np.diff(edges)
unit_x = (edges[:-1, None] + widths[:, None] * (gx + 1) / 2).ravel()
unit_w = (widths[:, None] * gw / 2).ravel()


def energy_grid(V, om):
    muL, muR = V / 2, -V / 2
    cuts = [muL, muR, muL + om, muL - om, muR + om, muR - om, 0.0,
            muL + 1.5 * om, muR - 1.5 * om]
    cuts = np.unique(cuts)
    E = np.concatenate([a + (b - a) * unit_x
                        for a, b in zip(cuts[:-1], cuts[1:])])
    w = np.concatenate([(b - a) * unit_w
                        for a, b in zip(cuts[:-1], cuts[1:])])
    return E, w


def green(E, eps, width):
    return 1 / (E - eps + 0.5j * width)


def spectral(E, eps, width):
    return width * np.abs(green(E, eps, width)) ** 2


def partial_hilbert(z, mu, eps, width):
    """Integrals of A(E')/(2 pi (z-E')) below and above mu, Im z > 0."""
    pole = eps - 0.5j * width
    conj = np.conj(pole)
    first = np.log(mu - pole) - np.log(mu - z)
    second = np.log(mu - conj) - np.log(mu - z)
    pref = 1j / (2 * np.pi)
    below = pref * ((first - 2j * np.pi) / (z - pole)
                    - second / (z - conj))
    above = pref * (-first / (z - pole) + second / (z - conj))
    return below, above


def flows(V, eps, gl, gr, om, quanta=0.0):
    """Elastic E>0, elastic E<0, inelastic at left, at right, total."""
    width = gl + gr
    muL, muR = V / 2, -V / 2
    E, w = energy_grid(V, om)
    G = green(E, eps, width)
    G2 = np.abs(G) ** 2
    fL, fR = (E < muL) * 1.0, (E < muR) * 1.0

    def occ(x):
        return (gl * (x < muL) + gr * (x < muR)) / width

    tiny = 1e-14j
    sigma = quanta * (green(E - om, eps, width) + green(E + om, eps, width))
    for mu, share in ((muL, gl / width), (muR, gr / width)):
        above = partial_hilbert(E - om + tiny, mu, eps, width)[1]
        below = partial_hilbert(E + om + tiny, mu, eps, width)[0]
        sigma = sigma + share * (above + below)
    Adn, Aup = spectral(E - om, eps, width), spectral(E + om, eps, width)
    ndn, nup = occ(E - om), occ(E + om)
    out = Adn * (1 - ndn) * (1 + quanta) + Aup * (1 - nup) * quanta
    into = Aup * nup * (1 + quanta) + Adn * ndn * quanta
    elastic = gl * gr * 2 * G2 * (G * sigma).real * (fL - fR)
    inel_left = gl * G2 * (fL * out - (1 - fL) * into)
    inel_right = -gr * G2 * (fR * out - (1 - fR) * into)
    total = -2 * gl * gr / width * (G * G * sigma).imag * (fL - fR)
    return np.array([np.sum(w * elastic * (E > 0)),
                     np.sum(w * elastic * (E < 0)),
                     np.sum(w * inel_left), np.sum(w * inel_right),
                     np.sum(w * total)])


def slopes(eps, gl, gr, om, rel=1e-5):
    """Differential conductances just above and just below threshold."""
    d = rel * om
    h = d / 2
    return [(flows(v + h, eps, gl, gr, om)
             - flows(v - h, eps, gl, gr, om)) / (2 * h)
            for v in (om + d, om - d)]


def measured_step(eps, gl, gr, om):
    up, down = slopes(eps, gl, gr, om)
    return up - down


def measured_log(eps, gl, gr, om):
    even = [sum(slopes(eps, gl, gr, om, r))[4] for r in (1e-4, 1e-5)]
    return (even[0] - even[1]) / (2 * np.log(10))


def predicted_parts(eps, gl, gr, om):
    """Upper elastic, lower elastic and inelastic steps per lam^2."""
    width = gl + gr
    a = abs(green(om / 2, eps, width)) ** 2
    b = abs(green(-om / 2, eps, width)) ** 2
    p = gl * gr * a * b
    return np.array([-p * width * gr * a / 2, -p * width * gl * b / 2, p])


def predicted_log(eps, gl, gr, om):
    width = gl + gr
    up, dn = om / 2, -om / 2
    upper = gr / width * spectral(dn, eps, width) \
        * (green(up, eps, width) ** 2).imag
    lower = gl / width * spectral(up, eps, width) \
        * (green(dn, eps, width) ** 2).imag
    return -gl * gr / (width * np.pi) * (upper - lower)


# ---- self-energy against exact diagonalization of a small system ----
def small_system_check(filled):
    lower = np.array([[0.0, 1.0], [0.0, 0.0]])
    Z, I2, nb = np.diag([1.0, -1.0]), np.eye(2), 6
    Ib = np.eye(nb)
    b = np.diag(np.sqrt(np.arange(1.0, nb)), 1)

    def kron(*ops):
        res = np.eye(1)
        for op in ops:
            res = np.kron(res, op)
        return res
    c = [kron(lower, I2, I2, Ib), kron(Z, lower, I2, Ib),
         kron(Z, Z, lower, Ib)]
    h = np.array([[0.2, 0.5, 0.4], [0.5, -0.7, 0.0], [0.4, 0.0, 0.9]])
    om, lam, z = 0.5, 0.003, 0.3 + 0.2j
    e, phi = np.linalg.eigh(h)
    boson = kron(I2, I2, I2, b)
    H = om * boson.T @ boson + lam * (boson + boson.T) @ c[0].T @ c[0]
    for i in range(3):
        for j in range(3):
            H = H + h[i, j] * c[i].T @ c[j]
    start = np.zeros(8 * nb)
    start[0] = 1.0
    start = sum(phi[i, filled] * c[i].T for i in range(3)) @ start
    energies, states = np.linalg.eigh(H)
    k = np.argmax(np.abs(start @ states))
    s, Es, one = states[:, k], energies[k], np.eye(8 * nb)
    add, rem = c[0].T @ s, c[0] @ s
    exact = add @ np.linalg.solve((z + Es) * one - H, add) \
        + rem @ np.linalg.solve((z - Es) * one + H, rem)
    weight = phi[0] ** 2
    n = np.zeros(3)
    n[filled] = 1
    bare = np.sum(weight / (z - e))
    sig = np.sum(weight * ((1 - n) / (z - e - om) + n / (z - e + om)))
    sig -= 2 * np.sum(weight * n) / om
    found = (exact - bare) / lam ** 2
    return abs(found / (bare ** 2 * sig) - 1)


ed_errors = [small_system_check(0), small_system_check(1)]
assert max(ed_errors) < 2e-3  # remainder is of higher order in lam

# ---- closed continuum integrals against quadrature ----
z0, mu0, eps0 = 0.3 + 0.2j, 0.1, 0.4
for side, lim in ((0, (-np.inf, mu0)), (1, (mu0, np.inf))):
    def kernel(x):
        return spectral(x, eps0, 1.0) / (2 * np.pi * (z0 - x))
    val = quad(lambda x: kernel(x).real, *lim)[0] \
        + 1j * quad(lambda x: kernel(x).imag, *lim)[0]
    assert abs(val - partial_hilbert(z0, mu0, eps0, 1.0)[side]) < 1e-7

# ---- charge conservation, also for unequal leads and a warm mode ----
for gl, gr, nq in ((0.5, 0.5, 0.0), (0.7, 0.3, 0.3)):
    r = flows(0.34, 0.3, gl, gr, 0.2, nq)
    assert abs(r[2] - r[3]) < 1e-9
    assert abs(r[0] + r[1] + r[2] - r[4]) < 1e-9

# ---- every part of the step, small and large vibration energy ----
cases = [(1.0, .5, .5, .05), (.5, .5, .5, .05), (.2, .5, .5, .05),
         (-.3, .5, .5, .6), (0., .5, .5, 2.), (.3, .8, .2, .1),
         (.9, .2, .8, .1)]
worst = 0.0
for case in cases:
    num, ref = measured_step(*case), predicted_parts(*case)
    err = max(np.max(np.abs(num[:3] - ref)), abs(num[4] - ref.sum()))
    worst = max(worst, err / ref[2])
assert worst < 2e-3  # finite distance from the threshold

# ---- logarithm, its ratio to the step, and unequal leads ----
for case in [(.2, .5, .5, .4), (1., .5, .5, .4), (.3, .8, .2, .1)]:
    ref = predicted_log(*case)
    assert abs(measured_log(*case) / ref - 1) < 1e-2
for level in (.2, 1.):
    om = .4
    prod = level ** 2 - om ** 2 / 4
    ratio = -om / (2 * np.pi * (prod + .25))
    found = measured_log(level, .5, .5, om) \
        / measured_step(level, .5, .5, om)[4]
    assert abs(found / ratio - 1) < 1e-2

# ---- crossover found from the computed current ----
om_big = 0.5
level_zero = brentq(lambda e: measured_step(e, .5, .5, om_big)[4],
                    .3, .9, xtol=1e-6)
T_zero = .25 * abs(green(0, level_zero, 1.)) ** 2
T_rule = 1 / (2 + om_big ** 2)
assert abs(T_zero - T_rule) < 1e-3
assert abs(measured_log(level_zero, .5, .5, om_big)) < 1e-2


# ---- heating: emission and absorption balanced explicitly ----
def phonon_rates(V, eps, om):
    E, w = energy_grid(V, om)

    def occ(x):
        return .5 * (x < V / 2) + .5 * (x < -V / 2)
    filled = spectral(E, eps, 1.) * occ(E)
    emit = np.sum(w * filled * spectral(E - om, eps, 1.)
                  * (1 - occ(E - om)))
    absorb = np.sum(w * filled * spectral(E + om, eps, 1.)
                    * (1 - occ(E + om)))
    return emit, absorb


def heated_step(eps, om, outside):
    """outside: external damping divided by electronic damping."""
    d = 1e-5 * om
    h = d / 2

    def current(V):
        emit, absorb = phonon_rates(V, eps, om)
        nq = emit / ((absorb - emit) * (1 + outside))
        return flows(V, eps, .5, .5, om, nq)[4]
    g = [(current(v + h) - current(v - h)) / (2 * h)
         for v in (om + d, om - d)]
    return g[0] - g[1]


om_small = 0.02
em, ab = phonon_rates(1.5 * om_small, .4, om_small)
N_numeric = em / (ab - em)
assert abs(N_numeric / .125 - 1) < 1e-2
heat_results = {}
for T in (.2, .55, .9):
    level = .5 * np.sqrt(1 / T - 1)
    for outside in (0., 10., np.inf):
        share = 1 / (1 + outside)
        law = T ** 2 * (4 * (1 - 2 * T) + 2 * share * (3 - 4 * T))
        val = heated_step(level, om_small, outside)
        assert abs(val - law) < 1e-2 * 4 * T ** 2
        heat_results[T, outside] = val
assert heat_results[.55, np.inf] < 0 < heat_results[.55, 0.]
hot_level = brentq(lambda e: heated_step(e, om_small, 0.), .3, .5,
                   xtol=1e-6)
T_hot = .25 * abs(green(0, hot_level, 1.)) ** 2
assert abs(T_hot - 5 / 8) < 3e-3

# ---- width of the thermal kernel from Fermi functions ----
grid = np.arange(-60, 60.01, .05)


def window(x):
    return np.sum(expit(x - grid) * expit(grid)) * .05


def curvature(x, h=.05):
    return (window(x + h) - 2 * window(x) + window(x - h)) / h ** 2


half = brentq(lambda x: curvature(x) - curvature(0) / 2, 1, 5)
ex = np.exp(half)
closed = ex * ((half - 2) * ex + half + 2) / (ex - 1) ** 3
assert abs(closed - 1 / 12) < 1e-3

# ---- worked example ----
Gamma, om, lam = 1.0, 0.05, 0.05
G0 = 2 * const.e ** 2 / const.h
kT = const.k * 4.2 / const.e
print(f"Level width: {Gamma:.2f} eV")
print(f"Vibration energy: {om*1e3:.1f} meV")
print(f"Coupling lam: {lam*1e3:.1f} meV")
print(f"Conductance quantum G0: {G0*1e6:.3f} uS")
for eps in (1.0, .5, .2):
    T0, TL, TR = [.25 * abs(green(x, eps, Gamma)) ** 2
                  for x in (0, om / 2, -om / 2)]
    num = measured_step(eps, .5, .5, om) * lam ** 2
    ref = predicted_parts(eps, .5, .5, om) * lam ** 2
    low = 4 * (lam / Gamma) ** 2 * T0 ** 2 * (1 - 2 * T0)
    print(f"Level {eps:.1f} eV: T(0), T_L, T_R = "
          f"{T0:.5f}, {TL:.5f}, {TR:.5f}")
    print(f"  inelastic step p: {ref[2]*1e3:.4f} mG0")
    print(f"  elastic, electron: {ref[0]*1e3:.4f} mG0")
    print(f"  elastic, hole: {ref[1]*1e3:.4f} mG0")
    print(f"  step, formula: {ref.sum()*1e3:.4f} mG0")
    print(f"  step, from current: {num[4]*1e3:.4f} mG0")
    print(f"  step, low-frequency law: {low*1e3:.4f} mG0")
    print(f"  step, formula: {ref.sum()*G0*1e6:.4f} uS")
print(f"Crossover T, example: {1/(2+(om/Gamma)**2):.5f}")
print(f"Crossover T, om/Gamma=0.5, current: {T_zero:.4f}")
print(f"Crossover T, om/Gamma=0.5, formula: {T_rule:.4f}")
res = predicted_parts(0., .5, .5, 2.)
print(f"Resonant level, om=2 Gamma, step/p: {res.sum()/res[2]:.3f}")
print(f"Undamped heating, crossover T: {T_hot:.4f}")
print(f"Quanta at eV=1.5 om, undamped: {N_numeric:.4f}")
share = 1 / 11
print(f"Crossover T, outside damping 10x: "
      f"{(2+3*share)/(4*(1+share)):.4f}")

# Neglected effects for the 0.2 eV level of the example
eps = .2
step = predicted_parts(eps, .5, .5, om).sum()
logc = predicted_log(eps, .5, .5, om)
log_change = logc * np.log(kT / (om / 2)) / step


def occupation(level):
    return .5 - np.arctan(2 * level / Gamma) / np.pi


n_spin = occupation(eps)
static = -4 * lam ** 2 * n_spin / om
soften = lam ** 2 * (occupation(eps + 1e-4)
                     - occupation(eps - 1e-4)) / 1e-4
em, ab = phonon_rates(1e-6 * om, eps, om)
damping = lam ** 2 * (ab - em) / np.pi
T0, TL, TR = [.25 * abs(green(x, eps, Gamma)) ** 2
              for x in (0, om / 2, -om / 2)]
T_shift = .25 * abs(green(0, eps + static, Gamma)) ** 2
print("Sizes below: 0.2 eV level, where a level enters")
print(f"Thermal kernel width factor: {2*half:.3f} kT")
print(f"Thermal kernel width at 4.2 K: {2*half*kT*1e3:.3f} meV")
print(f"Thermal kernel width at 300 K: "
      f"{2*half*const.k*300/const.e*1e3:.1f} meV")
print(f"Log change/step, om/2 to kT(4.2 K): {log_change:.4f}")
print(f"Static level shift, first iteration: {static*1e3:.2f} meV")
print(f"T(0) if that shift is not absorbed: {T_shift:.4f}")
print(f"Vibration energy shift: {soften*1e3:.3f} meV")
print(f"Electronic damping, hbar*rate: {damping*1e3:.4f} meV")
print(f"Elastic background, 0 to threshold: "
      f"{((TL+TR)/2-T0)*1e3:.4f} mG0")
print(f"Field over 1 nm at threshold: {om/1e-7/1e6:.2f} MV/cm")
print(f"Largest step error/p in tests: {worst:.1e}")
print(f"Largest self-energy test error: {max(ed_errors):.1e}")
print("finished without a failed check")
```

It prints:

```
Level width: 1.00 eV
Vibration energy: 50.0 meV
Coupling lam: 50.0 meV
Conductance quantum G0: 77.481 uS
Level 1.0 eV: T(0), T_L, T_R = 0.20000, 0.20822, 0.19222
  inelastic step p: 0.4002 mG0
  elastic, electron: -0.0833 mG0
  elastic, hole: -0.0769 mG0
  step, formula: 0.2400 mG0
  step, from current: 0.2400 mG0
  step, low-frequency law: 0.2400 mG0
  step, formula: 0.0186 uS
Level 0.5 eV: T(0), T_L, T_R = 0.50000, 0.52562, 0.47562
  inelastic step p: 2.5000 mG0
  elastic, electron: -1.3141 mG0
  elastic, hole: -1.1891 mG0
  step, formula: -0.0031 mG0
  step, from current: -0.0031 mG0
  step, low-frequency law: -0.0000 mG0
  step, formula: -0.0002 uS
Level 0.2 eV: T(0), T_L, T_R = 0.86207, 0.89087, 0.83160
  inelastic step p: 7.4085 mG0
  elastic, electron: -6.6000 mG0
  elastic, hole: -6.1609 mG0
  step, formula: -5.3524 mG0
  step, from current: -5.3524 mG0
  step, low-frequency law: -5.3815 mG0
  step, formula: -0.4147 uS
Crossover T, example: 0.49938
Crossover T, om/Gamma=0.5, current: 0.4444
Crossover T, om/Gamma=0.5, formula: 0.4444
Resonant level, om=2 Gamma, step/p: 0.600
Undamped heating, crossover T: 0.6247
Quanta at eV=1.5 om, undamped: 0.1248
Crossover T, outside damping 10x: 0.5208
Sizes below: 0.2 eV level, where a level enters
Thermal kernel width factor: 5.439 kT
Thermal kernel width at 4.2 K: 1.969 meV
Thermal kernel width at 300 K: 140.6 meV
Log change/step, om/2 to kT(4.2 K): 0.1165
Static level shift, first iteration: -75.78 meV
T(0) if that shift is not absorbed: 0.9419
Vibration energy shift: -2.744 meV
Electronic damping, hbar*rate: 0.4715 meV
Elastic background, 0 to threshold: -0.8343 mG0
Field over 1 nm at threshold: 0.50 MV/cm
Largest step error/p in tests: 7.1e-06
Largest self-energy test error: 5.6e-05
finished without a failed check
```
